# Level-shift window for eigenvector following

## The quadratic model

**Student:** I start near a minimum and want to reach a first-order saddle point: zero gradient, one negative Hessian eigenvalue, all the others positive. Newton's method looks for a zero of the gradient. Why should I tamper with its step?

**Lecturer:** Let us fix the premises and compute what that step does. Take $n\ge 2$ internal coordinates, with overall translation and rotation removed. Express them all as lengths, and measure a step $\mathbf h$ by its Euclidean norm. At the current point the energy has gradient $\mathbf g$ and a real symmetric Hessian $\mathbf H$. Every energy change in the derivation refers to the quadratic model

$$\Delta E=\mathbf g^{\mathsf T}\mathbf h+\tfrac12\,\mathbf h^{\mathsf T}\mathbf H\,\mathbf h .$$

By the spectral theorem, $\mathbf H$ has orthonormal eigenvectors $\mathbf v_i$, the modes, with eigenvalues $b_1\le b_2\le\dots\le b_n$. With the components $g_i=\mathbf v_i^{\mathsf T}\mathbf g$ and $h_i=\mathbf v_i^{\mathsf T}\mathbf h$, the model separates:

$$\Delta E=\sum_i\Delta E_i,\qquad \Delta E_i=g_ih_i+\tfrac12 b_ih_i^2 .\tag{1}$$

We follow mode 1 and call the others transverse. Until we say otherwise, $b_1>0$ and every $g_i$ is nonzero.

Newton's step sets each derivative $g_i+b_ih_i$ to zero. It gives $h_i=-g_i/b_i$ and $\Delta E_i=-g_i^2/(2b_i)$, which is negative in every mode. You land at the minimum of the model, whereas you want to climb in mode 1 and descend in the rest.

## The shifted step

**Student:** With all curvatures positive, that minimum is the model's sole stationary point. What else is there to aim for?

**Lecturer:** A point where the energy is stationary among steps of a given length $\rho$. Introduce a Lagrange multiplier $\lambda$ and form

$$L=\sum_i\left(g_ih_i+\tfrac12 b_ih_i^2\right)-\tfrac12\lambda\left(\sum_i h_i^2-\rho^2\right).$$

The condition $\partial L/\partial h_i=0$ reads $g_i+(b_i-\lambda)h_i=0$. For $\lambda$ different from every eigenvalue,

$$h_i=-\frac{g_i}{b_i-\lambda}.\tag{2}$$

This is Newton's step with every eigenvalue lowered by the same level shift $\lambda$. We treat $\lambda$ as the free parameter, and the length follows from $\rho^2=\sum_i g_i^2/(b_i-\lambda)^2$.

Now insert (2) into (1) and bring both terms over a common denominator:

$$\Delta E_i=-\frac{g_i^2}{b_i-\lambda}+\frac{b_i\,g_i^2}{2(b_i-\lambda)^2}=\frac{g_i^2\left[-(b_i-\lambda)+b_i/2\right]}{(b_i-\lambda)^2}.$$

Collecting the bracket gives

$$\Delta E_i=\frac{g_i^2\,(\lambda-b_i/2)}{(b_i-\lambda)^2}.\tag{3}$$

Both $g_i^2$ and the denominator are positive, so $\Delta E_i$ has the sign of $\lambda-b_i/2$.

## What uphill means

**Student:** Then I am finished. I choose $b_1/2<\lambda<b_2/2$. The energy rises in mode 1 and falls in all the others, and the interval exists whenever $b_1<b_2$.

**Lecturer:** Those are the right signs for the energies at the end of the step. Now check the direction in which you set out. Along the path $t\mathbf h$, with $0\le t\le1$, the initial slope of the energy in mode $i$ is

$$g_ih_i=\frac{g_i^2}{\lambda-b_i}.\tag{4}$$

It changes sign at $\lambda=b_i$, while (3) changes sign at $b_i/2$. For $b_1/2<\lambda<b_1$ your step in mode 1 starts downward. It is Newton's step multiplied by $b_1/(b_1-\lambda)$, a factor greater than 2 in that range. It therefore crosses the bottom of the parabola and ends higher up on the opposite wall.

**Student:** Higher is higher. Why should I care which wall it is?

**Lecturer:** Look at the gradient of the model at the new point. From the stationarity condition and (2),

$$g_i'=g_i+b_ih_i=\lambda h_i=\frac{\lambda}{\lambda-b_i}\,g_i .\tag{5}$$

For $b_1/2<\lambda<b_1$ the ratio $g_1'/g_1$ is below $-1$. Repeating the step on the same parabola throws you from wall to wall with growing amplitude. For $\lambda>b_1$ the ratio exceeds 1, and you keep climbing the wall on which you started.

So we adopt a definition. A step is **uphill** in mode $i$ if both $g_ih_i$ and $\Delta E_i$ are positive, and **downhill** if both are negative. For $b_i>0$, equations (3) to (5) give three regimes:

| Shift | $g_ih_i$ | $\Delta E_i$ | $g_i'/g_i$ | Motion |
|---|---|---|---|---|
| $\lambda<b_i/2$ | negative | negative | between $-1$ and $1$ | downhill |
| $b_i/2<\lambda<b_i$ | negative | positive | below $-1$ | overshoot to a higher point |
| $\lambda>b_i$ | positive | positive | above $1$ | uphill |

**Student:** The energy starts to rise at the same shift at which the gradient starts to grow in magnitude. Is that an accident?

**Lecturer:** Square $g_i'=g_i+b_ih_i$ and compare with (1). You get $g_i'^2-g_i^2=2b_i\,\Delta E_i$. For positive curvature, lowering the energy of a mode and reducing the magnitude of its gradient are the same condition.

## The window

**Student:** Then let me combine the rows. Uphill in mode 1 requires $\lambda>b_1$. Downhill in the transverse modes requires $\lambda<b_i/2$ for every $i\ge2$, which is a separate inequality for each of them.

**Lecturer:** The eigenvalues are ordered, so the inequality for $i=2$ implies the rest. Your conditions are necessary and sufficient, and together they give the window

$$\boxed{\,b_1<\lambda<\frac{b_2}{2}\,}\tag{6}$$

It contains a shift if and only if

$$b_2>2b_1 .\tag{7}$$

Both edges are excluded. At $\lambda=b_1$ the step in mode 1 has a pole. At $\lambda=b_2/2$ mode 2 lands at its mirror point on the parabola, with no change in energy.

**Student:** You relied on nonzero gradient components. What if some vanish?

**Lecturer:** If $g_i=0$, then (2) gives $h_i=0$, and that mode neither rises nor falls. For a transverse mode this removes its inequality, so the upper edge is set by the lowest transverse mode with a nonzero gradient. If $g_1=0$, step (2) does not move along mode 1. The walk must therefore start from a point displaced from the minimum, and that displacement selects the wall you climb.

**Student:** You also assumed $b_1>0$, yet at the saddle point $b_1$ is negative. Your premise cannot survive the walk.

**Lecturer:** Equations (3) and (4) were derived without using the sign of $b_i$. Uphill still means $\lambda>b_1$ together with $\lambda>b_1/2$, and for negative $b_1$ the second is the stronger condition. Provided $b_2>0$, all signs of $b_1$ are covered by

$$\max\left(b_1,\frac{b_1}{2}\right)<\lambda<\frac{b_2}{2}.\tag{8}$$

For $b_1\le0<b_2$ this interval is never empty. For $b_1<0<b_2$ it contains $\lambda=0$, so there Newton's step itself goes uphill in mode 1 and downhill in the rest.

**Student:** But I have spent $\lambda$ on getting the signs right. What if the resulting step is longer than I wish to allow?

**Lecturer:** Multiply the whole step by $t$, with $0<t\le1$. The slopes $t\,g_ih_i$ keep their signs, and (1) gives

$$\Delta E_i(t)=t\,g_ih_i+\tfrac12t^2b_ih_i^2=t\,\Delta E_i-\tfrac12t(1-t)\,b_ih_i^2 ,$$

where $\Delta E_i$ belongs to the full step. In a transverse mode, $\Delta E_i<0$ and $b_i>0$, so the last form is negative. In mode 1 with $b_1>0$, both terms of the middle form are positive. In mode 1 with $b_1\le0$, the last form is positive. Shortening thus preserves the uphill and downhill character of every mode.

## Reopening a closed window

**Student:** That leaves $0<b_1\le b_2\le2b_1$. By your own result, no shift works.

**Lecturer:** No single shift works in these coordinates. Rescale mode 1 by writing $h_1=s\,\tilde h_1$ with $s>0$, and leave the transverse modes alone. Equation (1) becomes

$$\Delta E_1=(s g_1)\,\tilde h_1+\tfrac12\,(s^2b_1)\,\tilde h_1^2 .$$

The new gradient component is $sg_1$ and the new curvature is $s^2b_1$. The product $g_1h_1$ and the energy change are unaffected by the substitution, so uphill means the same as before. Applying (6) in the new coordinates gives

$$s^2b_1<\lambda<\frac{b_2}{2},\qquad\text{nonempty if and only if}\quad s<\sqrt{\frac{b_2}{2b_1}} .\tag{9}$$

In your case this requires $s<1$, so mode 1 remains the lowest mode.

**Student:** That sounds like cheating. Renaming a coordinate cannot change the energy surface.

**Lecturer:** It changes the set of steps that count as equally long. The constraint is now $h_1^2/s^2+\sum_{i\ge2}h_i^2=\rho^2$, an ellipsoid in the original coordinates. Transform the step back:

$$h_1=-s\,\frac{s g_1}{s^2b_1-\lambda}=-\frac{g_1}{b_1-\lambda/s^2}.\tag{10}$$

Mode 1 feels the shift $\lambda/s^2$, while the transverse modes feel $\lambda$. The requirements $\lambda/s^2>b_1$ and $\lambda<b_2/2$ now act on two different numbers, and a small enough $s$ satisfies both.

## Ethane from staggered to eclipsed

**Student:** Show me the regimes in numbers, and then show me that the walk arrives.

**Lecturer:** Take a two-coordinate model of ethane. Let $\varphi$ be the torsion angle, zero when staggered and $\pi/3$ when eclipsed, and let $u$ be the displacement of the C–C bond length from equilibrium. Angles in formulas are in radians. Set

$$E(\varphi,u)=\tfrac12V(1-\cos3\varphi)+\tfrac12ku^2 ,$$

with an assumed barrier $V$ = 0.12 eV and an assumed force constant $k$ = 25 eV/Å². The numbers that follow belong to this model. Use the coordinates $\ell\varphi$ and $u$, with the conversion length chosen as $\ell$ = 1 Å. The Hessian is diagonal, and

$$g_1=\frac{3V}{2\ell}\sin3\varphi,\qquad b_1=\frac{V}{2}\left(\frac{3}{\ell}\right)^2\cos3\varphi,\qquad g_2=ku,\qquad b_2=k .$$

Since $\tfrac12V(3/\ell)^2<k$ for these values, the torsion is mode 1 at every angle.

Start at $\varphi$ = 5° and $u$ = 0.01 Å. There $g_1$ = 0.0466 eV/Å and $g_2$ = 0.250 eV/Å. The window (6) runs from $b_1$ = 0.522 eV/Å² to $b_2/2$ = 12.5 eV/Å². Equations (2) and (3) give, for four trial shifts:

| $\lambda$ (eV/Å²) | Range | $\Delta\varphi$ (degrees) | $\Delta E_1$ (meV) | $\Delta E_2$ (meV) |
|---|---|---|---|---|
| 0 | $\lambda<b_1/2$ | −5.12 | −2.08 | −1.25 |
| 0.35 | $b_1/2<\lambda<b_1$ | −15.6 | 6.57 | −1.25 |
| 0.8 | $b_1<\lambda<b_2/2$ | 9.59 | 15.1 | −1.25 |
| 15 | $b_2/2<\lambda<b_2$ | 0.184 | 0.153 | 1.56 |

The first step descends in both modes. The second gains torsional energy by swinging back through the staggered geometry. The third, inside the window, twists toward the eclipsed geometry and relaxes the bond. The fourth twists the right way but overshoots in the stretch and raises its energy.

**Student:** Your window is open because of your choice of $\ell$. Suppose I choose 0.2 Å.

**Lecturer:** At the same geometry you then have $b_1$ = 13.0 eV/Å². This is still below $b_2$, but $2b_1$ = 26.1 eV/Å² exceeds $b_2$, and your window is closed. By the rescaling condition, any $s$ below 0.979 reopens it. Rescaling replaces $\ell$ by $\ell/s$, so $s$ = 0.2 takes you back to my coordinates.

For the walk, keep my $\ell$ and ask for a torsional advance of $\delta$ = 10° per step. Solving (2) with $h_1=\ell\delta$ gives $\lambda=b_1+g_1/(\ell\delta)$, evaluated afresh at each point. By (5), each step multiplies $u$ by $\lambda/(\lambda-k)$.

| $\varphi$ before the step (degrees) | $u$ before the step (Å) | Lower edge of (8) (eV/Å²) | $\lambda$ (eV/Å²) |
|---|---|---|---|
| 5 | 0.01 | 0.522 | 0.789 |
| 15 | −3.26 × 10⁻⁴ | 0.382 | 1.11 |
| 25 | 1.51 × 10⁻⁵ | 0.140 | 1.14 |
| 35 | −7.21 × 10⁻⁷ | −0.0699 | 0.856 |
| 45 | 2.56 × 10⁻⁸ | −0.191 | 0.347 |

Every shift lies above its lower edge and below $b_2/2$. The fifth step ends at 55°, where $b_1$ is negative and (8) admits $\lambda=0$. One Newton step sets $u=0$ and gives $\varphi$ = 60.117°, and a second gives 60.000°. The energy there is 0.120 eV above the staggered minimum, and the curvatures are $b_1$ = −0.540 eV/Å² and $b_2$ = 25 eV/Å². To the printed precision, the walk has reached the eclipsed first-order saddle point of the model.